# How much terahertz power does a photomixer deliver?

Two laser beams with slightly different frequencies fall on a biased photoconductive gap. The gap's conductance follows their beat and drives a current at the difference frequency through an antenna. This guide derives the power delivered to that antenna. At each **Predict** prompt, write down your answer before reading on.

## Premises and conventions

- **Light.** The lasers have angular frequencies $\omega_1$ and $\omega_2$, equal powers $P_0/2$, the same polarization and full spatial overlap. The beat frequency $\omega=|\omega_1-\omega_2|$ is far below both, so one photon energy $h\nu$ serves for both beams. Pair generation follows the intensity averaged over an optical cycle.
- **Carriers.** A fraction $\eta$ of the incident photons creates electron–hole pairs in the gap. Pairs vanish by capture with lifetime $\tau$; loss at the contacts and dark conductance are left out.
- **Transport.** The electrodes are parallel, a distance $d$ apart, with a uniform field $V/d$ between them. Drift velocities follow the field instantaneously, and $\mu$ is the sum of electron and hole mobilities. Both $\mu$ and $\tau$ are constants.
- **Circuit.** A constant voltage source $V_B$ feeds the gap through the antenna, modelled as a resistance $R_A$ at all frequencies, dc included. A constant capacitance $C$ lies across the gap. All power delivered to $R_A$ at $\omega$ counts as output.
- **Weak loading.** With $G_0$ the mean photoconductance, $g=G_0R_A\ll1$.

Amplitudes are peak values, powers are time averages, and $e>0$ is the elementary charge.

## Step 1: the optical beat

**Predict:** how deeply is the total optical power modulated?

Choose the time origin so that both fields peak together. With $E_1$ the amplitude of each field, the squared total field is

$$E_1^2(\cos\omega_1t+\cos\omega_2t)^2=E_1^2\left[1+\cos\omega t+\cos(\omega_1+\omega_2)t+\tfrac12\cos2\omega_1t+\tfrac12\cos2\omega_2t\right].$$

The last three terms oscillate at optical rates and drop out of the cycle average. The remaining mean must equal the total power $P_0$, so

$$p(t)=P_0(1+\cos\omega t).$$

The modulation is complete: the power swings between zero and $2P_0$.

## Step 2: the carriers smooth the beat

The number $N$ of pairs obeys

$$\frac{dN}{dt}=\frac{\eta P_0}{h\nu}(1+\cos\omega t)-\frac N\tau.$$

**Predict:** what happens to the modulation when $\omega\tau$ exceeds one?

After the transient $e^{-t/\tau}$ has decayed, try a constant plus a cosine and a sine. Matching coefficients gives

$$N(t)=N_0\left[1+\frac{\cos\omega t+\omega\tau\sin\omega t}{1+\omega^2\tau^2}\right],\qquad N_0=\frac{\eta P_0\tau}{h\nu}.$$

The two oscillating terms combine into one lagging cosine:

$$N(t)=N_0[1+m\cos(\omega t-\varphi)],\qquad m=\frac1{\sqrt{1+\omega^2\tau^2}},\quad \tan\varphi=\omega\tau.$$

The mean is unaffected by the beat frequency, while the modulation shrinks by the factor $m$.

## Step 3: from carriers to conductance

By the Shockley–Ramo theorem for parallel electrodes, a charge $e$ drifting at speed $v$ towards its electrode contributes a current $ev/d$. The two carriers of a pair together contribute $e\mu V/d^2$. Summing over the pairs gives a current $G(t)V$ with

$$G(t)=\frac{e\mu N(t)}{d^2}=G_0[1+m\cos(\omega t-\varphi)],\qquad G_0=\frac{e\mu\eta P_0\tau}{h\nu\,d^2}.$$

## Step 4: the circuit

The current through the antenna divides between the capacitance and the photoconductance:

$$\frac{V_B-V}{R_A}=C\frac{dV}{dt}+G(t)V.$$

**Predict:** how far can $V$ stray from $V_B$?

The equation is linear in $V$ and its homogeneous solution decays, so $V$ settles into a periodic state. At a maximum or minimum of $V$ the derivative vanishes, leaving $V=V_B/(1+R_AG)$ at that instant. Since $m\le1$, the conductance lies between $0$ and $2G_0$. Hence

$$\frac{V_B}{1+2g}\le V(t)\le V_B.$$

The relative departure is below $2g$. To leading order in $g$, the photocurrent $GV$ may therefore be replaced by $GV_B$. Define the dc photocurrent at this order as $I_0=G_0V_B$, and let $v_A=V_B-V$ be the antenna voltage. Then

$$C\frac{dv_A}{dt}+\frac{v_A}{R_A}=I_0[1+m\cos(\omega t-\varphi)].$$

The gap now acts as a current source feeding $R_A$ and $C$ in parallel.

## Step 5: the output power

**Predict:** which second roll-off factor will appear?

Write $\theta=\omega t-\varphi$ and $b=\omega R_AC$. The periodic solution is

$$v_A=I_0R_A+mI_0R_A\frac{\cos\theta+b\sin\theta}{1+b^2}.$$

Over one period, $(\cos\theta+b\sin\theta)^2$ averages to $(1+b^2)/2$. Squaring the oscillating part, dividing by $R_A$ and averaging gives $m^2I_0^2R_A/[2(1+b^2)]$. Inserting $m$ and $b$,

$$\boxed{P=\frac{\tfrac12I_0^2R_A}{(1+\omega^2\tau^2)(1+\omega^2R_A^2C^2)}}$$

One factor comes from the carrier lifetime, the other from the capacitance.

## Step 6: read the scaling

**Predict:** what does doubling both the bias and the total optical power do?

Since $I_0=G_0V_B$ and $G_0\propto P_0$, the output varies as $V_B^2P_0^2$. Doubling both multiplies it by 16, provided $g$ stays small.

**Predict:** how steep is the final roll-off at fixed $I_0$?

When $\omega\tau\gg1$ and $\omega R_AC\gg1$,

$$P\to\frac{I_0^2}{2R_AC^2\tau^2\omega^4}.$$

Each doubling of frequency then divides the power by 16, a fall of 12.0 dB per octave.

**Predict:** does a shorter lifetime raise the power at fixed $P_0$ and $V_B$?

It does not, because $I_0$ itself is proportional to $\tau$. The lifetime enters through

$$\frac{\tau^2}{1+\omega^2\tau^2},\qquad \frac{d}{d\tau}\left(\frac{\tau^2}{1+\omega^2\tau^2}\right)=\frac{2\tau}{(1+\omega^2\tau^2)^2}>0.$$

Shortening $\tau$ flattens the frequency response but lowers the power at every frequency. At fixed $I_0$, by contrast, a shorter lifetime raises $P$.

## Numerical illustration: a GaAs gap on a spiral antenna

Take a model gap in low-temperature-grown GaAs at 300 K, illuminated near 780 nm and connected to a spiral antenna with $R_A$ = 72 Ω. The operating conditions are $P_0$ = 40 mW, $V_B$ = 10 V and a beat frequency $f=\omega/2\pi$ of 1 THz. The remaining parameters are assumed:

| Assumed parameter | Value |
|---|---|
| Lifetime $\tau$ | 0.3 ps |
| Capacitance $C$ | 1 fF |
| Pairs per incident photon $\eta$ | 0.5 |
| Mobility sum $\mu$ | 200 cm²/(V s) |
| Electrode spacing $d$ | 2 µm |

**Can the light create pairs?** The photon energy is 1.59 eV. It exceeds the compiled GaAs gap of 1.42 eV at 300 K (listed by Wing, 2021), which is used here for the film.

**Do carriers cross the gap?** In one lifetime, an electron and a hole separate by $\mu V_B\tau/d$ = 30.0 nm. This is less than a tenth of the electrode spacing.

**Is the loading weak?** The mean number of pairs is $N_0$ = 2.36 × 10⁴, giving $G_0$ = 1.89 × 10⁻⁵ Ω⁻¹ and $g$ = 0.00136. The premise $g\ll1$ holds, and the dc photocurrent is $I_0$ = 189 µA.

**Predict:** which roll-off costs more at this frequency?

Here $\omega\tau$ = 1.88 and $\omega R_AC$ = 0.452. The lifetime divides the power by 4.55, the capacitance by 1.20. Starting from $\tfrac12I_0^2R_A$ = 1280 nW, the output is

$$P=\frac{\tfrac12I_0^2R_A}{(1+\omega^2\tau^2)(1+b^2)},$$

which equals **234 nW**.

To check the weak-loading step, return to the full circuit equation. Shift the time origin to remove $\varphi$ and write $V=V_B\sum_k u_ke^{ik\omega t}$. Matching harmonics gives

$$(1+g+ikb)u_k+\frac{gm}{2}(u_{k-1}+u_{k+1})=\delta_{k0}.$$

The antenna voltage at $\omega$ has amplitude $2|u_1|V_B$, so its power is $2|u_1|^2V_B^2/R_A$. Keeping harmonics from $k=-3$ to $3$ yields 233 nW, within 1% of the formula.

Doubling the beat frequency at the same $I_0$ lowers the formula's output by 7.0 dB. This is less than the limiting 12.0 dB per octave because $\omega R_AC$ is still below one at the doubled frequency.